**Direct diffuse transmission: a hole against a long trench**

For depth-to-width ratio $a$, the fraction of cosine-law entrants reaching the floor without a wall hit is $T_{\rm trench}=\sqrt{1+a^2}-a$ for an endless trench and $T_{\rm hole}=T_{\rm trench}^2$ for a round hole of diameter equal to the trench width. The program asserts both formulas against numerical integration over mouth and floor at four values of $a$, and against a separate shadow-overlap calculation at two. It also asserts the constant exchange factor on random chords of the sphere through both rims. At $a=10$ the output gives 0.049876 for the trench and 0.002488 for the hole. The square holds at the floor centre but fails at the edge of a shallow feature, and for a $\cos^{100}\theta$ beam at $a=10$ the ratio $T_{\rm hole}/T_{\rm trench}^2$ is 0.819. With diffuse wall re-emission the corresponding ratio of total arrivals is 0.701, 1.430 and 1.889 for wall loss probabilities 0.1, 0.01 and 0. Ray tracing with 100000 entrants per feature at wall loss 0.01 agrees with the band calculation within the asserted five standard deviations.

## Numerical verification

```python
"""Direct diffuse transmission to the floor of a hole and of a long trench.
Result under test, with a = depth / width (width = hole diameter):
    T_trench = sqrt(1 + a^2) - a      and      T_hole = T_trench^2.
T is the fraction of particles entering with a cosine law that reach the
floor without touching a wall; it equals floor-averaged flux / open flux.
Lengths in the geometric functions are in units of the width.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

rng = np.random.default_rng(12345)
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2      # interval 0..1


def t_trench(a):
    return np.sqrt(1 + a * a) - a


def t_hole(a):
    return t_trench(a) ** 2


def hole_local(rho, depth, r_mouth=0.5):
    """Local floor flux / open flux, integrated over the circular mouth."""
    rho = np.atleast_1d(rho)[:, None, None]
    q = (r_mouth * nodes)[None, :, None]
    phi = (2 * np.pi * np.arange(240) / 240)[None, None, :]
    s2 = depth**2 + rho**2 + q**2 - 2 * rho * q * np.cos(phi)
    ring = (depth**2 / (np.pi * s2**2)).mean(axis=2) * 2 * np.pi
    return ring @ (weights * r_mouth * r_mouth * nodes)


def hole_average(depth, r_floor=0.5):
    return np.sum(2 * nodes * weights * hole_local(r_floor * nodes, depth))


def trench_local(x, depth):
    """Local floor flux / open flux, integrated over an endless strip."""
    x = np.atleast_1d(x)[:, None, None]
    xp = (nodes - 0.5)[None, :, None]
    psi = (-np.pi / 2 + np.pi * (np.arange(240) + 0.5) / 240)[None, None, :]
    y = depth * np.tan(psi)
    s2 = depth**2 + (x - xp) ** 2 + y**2
    f = depth**2 / (np.pi * s2**2) * depth / np.cos(psi) ** 2
    return (f.mean(axis=2) * np.pi) @ weights


def trench_average(depth):
    return np.sum(weights * trench_local(nodes - 0.5, depth))


# --- both averages from the definition, and the usual disk formula
for a in (0.5, 1.0, 3.0, 10.0):
    assert abs(trench_average(a) / t_trench(a) - 1) < 1e-7
    assert abs(hole_average(a) / t_hole(a) - 1) < 1e-7
    assert abs(hole_average(a) / trench_average(a) ** 2 - 1) < 1e-7
    X = 2 + (2 * a) ** 2
    assert abs((X - np.sqrt(X * X - 4)) / 2 / hole_average(a) - 1) < 1e-7

# --- sphere through both rims: random chords between the outer caps
for a in (0.5, 3.0):
    R = np.sqrt(0.25 + a * a / 4)
    h = R - a / 2

    def cap_points(sign, n=20000):
        z = sign * (a / 2 + h * rng.random(n))
        phi = 2 * np.pi * rng.random(n)
        s = np.sqrt(np.maximum(R * R - z * z, 0))
        return np.stack([s * np.cos(phi), s * np.sin(phi), z], axis=1)

    p, q = cap_points(-1), cap_points(1)
    chord = q - p
    s = np.linalg.norm(chord, axis=1)
    cos_p = -np.sum(chord * p, axis=1) / (s * R)
    cos_q = np.sum(chord * q, axis=1) / (s * R)
    assert np.allclose(cos_p * cos_q / s**2, 1 / (4 * R * R), rtol=1e-9)
    for plane in (-a / 2, a / 2):
        f = (plane - p[:, 2]) / chord[:, 2]
        cross = p + f[:, None] * chord
        assert np.all(np.hypot(cross[:, 0], cross[:, 1]) < 0.5 + 1e-9)
    assert abs((h / 0.5) ** 2 / hole_average(a) - 1) < 1e-7


# --- second road: overlap of the floor with the shifted shadow of the mouth
def slope_density(t2, m):
    """Entering flux per unit slope area for flux per solid angle ~ cos^m."""
    return (m + 1) / (2 * np.pi) * (1 + t2) ** (-(m + 3) / 2)


def shadow_hole(a, m):
    def f(t):
        u = min(a * t, 1.0)
        overlap = 2 / np.pi * (np.arccos(u) - u * np.sqrt(1 - u * u))
        return 2 * np.pi * t * slope_density(t * t, m) * overlap
    return quad(f, 0, 1 / a, epsabs=1e-12)[0]


def shadow_trench(a, m):
    return dblquad(lambda ty, tx: 4 * (1 - a * tx)
                   * slope_density(tx * tx + ty * ty, m),
                   0, 1 / a, 0, np.inf, epsabs=1e-10)[0]


for a in (1.0, 10.0):
    assert abs(shadow_hole(a, 1) / t_hole(a) - 1) < 1e-6
    assert abs(shadow_trench(a, 1) / t_trench(a) - 1) < 1e-6

# --- local values: centre obeys the square, edge of a shallow feature not
a_shallow = 0.5
hc, he = hole_local([0.0, 0.5], a_shallow)
tc, te = trench_local([0.0, 0.5], a_shallow)
assert abs(hc - 1 / (1 + 4 * a_shallow**2)) < 1e-7
assert abs(tc - 1 / np.sqrt(1 + 4 * a_shallow**2)) < 1e-7
assert abs(he / te**2 - 1) > 0.1


# --- diffuse wall re-emission, floor absorbs everything
def total_arrival(shape, a, loss, n=400):
    """Balance over n wall bands; exchange from differences of T."""
    z = np.linspace(0, a, n + 1)
    func = t_hole if shape == "hole" else t_trench
    T = func(np.abs(z[:, None] - z[None, :]))
    band = (4 if shape == "hole" else 2) * a / n   # band area / mouth area
    K = T[1:, :-1] - T[1:, 1:] - T[:-1, :-1] + T[:-1, 1:]
    F = K / band + np.eye(n)
    first = T[0, :-1] - T[0, 1:]
    to_floor = (T[-1, 1:] - T[-1, :-1]) / band
    hits = np.linalg.solve(np.eye(n) - (1 - loss) * F.T, first)
    return T[0, -1] + (1 - loss) * hits @ to_floor


def ray_trace(shape, a, loss, n):
    """Return direct and total floor arrival from random flights."""
    pos = np.zeros((n, 3))
    if shape == "hole":
        rad, phi = 0.5 * np.sqrt(rng.random(n)), 2 * np.pi * rng.random(n)
        pos[:, 0], pos[:, 1] = rad * np.cos(phi), rad * np.sin(phi)
    else:
        pos[:, 0] = rng.random(n) - 0.5
    normal = np.tile([0.0, 0.0, 1.0], (n, 1))
    direct, total = None, 0
    while len(pos):
        v = rng.normal(size=pos.shape)
        v = v / np.linalg.norm(v, axis=1)[:, None] + normal   # cosine law
        if shape == "hole":
            A = v[:, 0] ** 2 + v[:, 1] ** 2
            B = pos[:, 0] * v[:, 0] + pos[:, 1] * v[:, 1]
            C = np.minimum(pos[:, 0] ** 2 + pos[:, 1] ** 2 - 0.25, 0)
            t = (-B + np.sqrt(B * B - A * C)) / A
        else:
            t = (0.5 * np.sign(v[:, 0]) - pos[:, 0]) / v[:, 0]
        new = pos + t[:, None] * v
        total += np.count_nonzero(new[:, 2] >= a)
        if direct is None:
            direct = total
        keep = (new[:, 2] > 0) & (new[:, 2] < a)
        keep &= rng.random(len(new)) >= loss
        pos = new[keep]
        normal = np.zeros_like(pos)
        if shape == "hole":
            length = np.hypot(pos[:, 0], pos[:, 1])
            normal[:, :2] = -pos[:, :2] / length[:, None]
        else:
            normal[:, 0] = -np.sign(pos[:, 0])
    return direct / n, total / n


# --- worked example: rough typical plasma-etch values
width_nm, depth_nm = 50.0, 500.0
pressure_mtorr, temp = 20.0, 400.0
n_F_cm3 = 1e13
diameter_nm = 0.35                      # rough hard-sphere gas diameter
mass = 18.998 * const.atomic_mass       # fluorine atom
a = depth_nm / width_nm
Tt, Th = t_trench(a), t_hole(a)
speed = np.sqrt(8 * const.k * temp / (np.pi * mass))
open_flux = n_F_cm3 * speed * 100 / 4
mfp = const.k * temp / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9) ** 2
                        * pressure_mtorr * 1e-3 * const.torr)
wave = const.h / np.sqrt(2 * np.pi * mass * const.k * temp)
assert mfp > 1000 * depth_nm * 1e-9 and wave < 1e-2 * width_nm * 1e-9
assert abs(Tt * 2 * a - 1) < 0.01 and abs(Th * 4 * a * a - 1) < 0.01
a_equal = (1 / np.sqrt(Tt) - np.sqrt(Tt)) / 2
assert abs(hole_average(a_equal) / trench_average(a) - 1) < 1e-7

length_nm = 10000.0
tail = 4 / np.pi * quad(lambda y: (1 + y * y) ** -2,
                        length_nm / 2 / depth_nm, np.inf)[0]
floor_nm = 40.0
taper_flux = hole_average(a, floor_nm / width_nm / 2)
taper_fraction = taper_flux * (floor_nm / width_nm) ** 2
beam = 100
beam_h, beam_t = shadow_hole(a, beam), shadow_trench(a, beam)
assert beam_h / beam_t**2 < 0.9

losses = (0.1, 0.01, 0.0)
tot_h = [total_arrival("hole", a, s) for s in losses]
tot_t = [total_arrival("trench", a, s) for s in losses]
n_rays = 100000
traced = {}
for shape, dir_ref, tot_ref in (("hole", Th, tot_h[1]),
                                ("trench", Tt, tot_t[1])):
    d, tot = ray_trace(shape, a, losses[1], n_rays)
    traced[shape] = tot
    # five standard deviations of the counting noise
    assert abs(d - dir_ref) < 5 * np.sqrt(dir_ref / n_rays)
    assert abs(tot - tot_ref) < 5 * np.sqrt(tot_ref / n_rays)
assert tot_h[1] > 5 * Th
assert tot_h[2] / tot_t[2] ** 2 > 1.3

print("GEOMETRY: formula and integral of the definition")
for b in (0.5, 1.0, 3.0, 10.0):
    print(f"a={b:4.1f}: trench {t_trench(b):.6f} (integral "
          f"{trench_average(b):.6f}), hole {t_hole(b):.6f} (integral "
          f"{hole_average(b):.6f})")
print(f"local, a={a_shallow}: centre hole {hc:.4f}, trench {tc:.4f}, "
      f"trench squared {tc**2:.4f}")
print(f"local, a={a_shallow}: edge hole {he:.4f}, trench {te:.4f}, "
      f"trench squared {te**2:.4f}")
print("EXAMPLE")
print(f"width {width_nm:.0f} nm, depth {depth_nm:.0f} nm, a = {a:.1f}")
print(f"pressure {pressure_mtorr:.0f} mTorr, temperature {temp:.0f} K")
print(f"F density {n_F_cm3:.1e} cm^-3, mean speed {speed:.1f} m/s")
print(f"open-surface flux {open_flux:.3e} cm^-2 s^-1")
print(f"direct transmission: trench {Tt:.6f}, hole {Th:.6f}")
print(f"deep-feature estimates: trench {1/(2*a):.6f}, "
      f"hole {1/(4*a*a):.6f}")
print(f"direct floor flux, trench {open_flux*Tt:.3e} cm^-2 s^-1")
print(f"direct floor flux, hole   {open_flux*Th:.3e} cm^-2 s^-1")
print(f"trench/hole flux ratio {Tt/Th:.2f}")
print(f"hole as open as this trench: depth/width {a_equal:.3f}, "
      f"depth {a_equal*width_nm:.1f} nm")
print("NEGLECTED EFFECTS")
print(f"gas diameter {diameter_nm} nm, mean free path {mfp*1e3:.2f} mm, "
      f"over depth {mfp/(depth_nm*1e-9):.0f}")
print(f"thermal wavelength of F {wave*1e9:.4f} nm")
print(f"trench length {length_nm/1000:.0f} um: share lost at midpoint "
      f"{tail:.2e}")
print(f"tapered hole, floor {floor_nm:.0f} nm: floor flux/open flux "
      f"{taper_flux:.6f}, fraction of entrants {taper_fraction:.6f}")
print(f"beam cos^{beam}: hole {beam_h:.4f}, trench {beam_t:.4f}, "
      f"hole/trench^2 {beam_h/beam_t**2:.3f}")
for s, H, W in zip(losses, tot_h, tot_t):
    print(f"wall loss {s:4.2f}: total hole {H:.4f}, trench {W:.4f}, "
          f"hole/trench^2 {H/W**2:.3f}")
    print(f"   total/direct: hole {H/Th:.2f}, trench {W/Tt:.2f}")
print(f"ray tracing, wall loss {losses[1]}: hole {traced['hole']:.4f}, "
      f"trench {traced['trench']:.4f} ({n_rays} rays each)")
print("every check passed")
```

It prints:

```
GEOMETRY: formula and integral of the definition
a= 0.5: trench 0.618034 (integral 0.618034), hole 0.381966 (integral 0.381966)
a= 1.0: trench 0.414214 (integral 0.414214), hole 0.171573 (integral 0.171573)
a= 3.0: trench 0.162278 (integral 0.162278), hole 0.026334 (integral 0.026334)
a=10.0: trench 0.049876 (integral 0.049876), hole 0.002488 (integral 0.002488)
local, a=0.5: centre hole 0.5000, trench 0.7071, trench squared 0.5000
local, a=0.5: edge hole 0.2764, trench 0.4472, trench squared 0.2000
EXAMPLE
width 50 nm, depth 500 nm, a = 10.0
pressure 20 mTorr, temperature 400 K
F density 1.0e+13 cm^-3, mean speed 667.7 m/s
open-surface flux 1.669e+17 cm^-2 s^-1
direct transmission: trench 0.049876, hole 0.002488
deep-feature estimates: trench 0.050000, hole 0.002500
direct floor flux, trench 8.325e+15 cm^-2 s^-1
direct floor flux, hole   4.152e+14 cm^-2 s^-1
trench/hole flux ratio 20.05
hole as open as this trench: depth/width 2.127, depth 106.4 nm
NEGLECTED EFFECTS
gas diameter 0.35 nm, mean free path 3.81 mm, over depth 7611
thermal wavelength of F 0.0200 nm
trench length 10 um: share lost at midpoint 4.19e-04
tapered hole, floor 40 nm: floor flux/open flux 0.002490, fraction of entrants 0.001593
beam cos^100: hole 0.1116, trench 0.3692, hole/trench^2 0.819
wall loss 0.10: total hole 0.0069, trench 0.0991, hole/trench^2 0.701
   total/direct: hole 2.77, trench 1.99
wall loss 0.01: total hole 0.0612, trench 0.2069, hole/trench^2 1.430
   total/direct: hole 24.61, trench 4.15
wall loss 0.00: total hole 0.1093, trench 0.2406, hole/trench^2 1.889
   total/direct: hole 43.95, trench 4.82
ray tracing, wall loss 0.01: hole 0.0594, trench 0.2065 (100000 rays each)
every check passed
```
